# Equilibrium between silicon vacancies and antisite–vacancy pairs in SiC: a numerical check

```python
"""
Equilibrium of a silicon vacancy V with its isomer P in SiC.
P is a carbon antisite next to a carbon vacancy.
Result under test, with F the Fermi level above the valence edge:
  R = c_P/c_V = 4 sum_q gP_q exp(-(EP_q+q F)/kT)
                / sum_q gV_q exp(-(EV_q+q F)/kT)
E_q: formation free energy at F=0 (eV); g_q: spin degeneracy;
4: orientations of P per silicon site. Concentrations are in cm^-3.
All material parameters are round model values in the rough regime
of 4H-SiC during a 1200 K anneal, not first-principles results.
"""
import itertools
from collections import Counter
import numpy as np
import mpmath as mp
from scipy.constants import k, e, epsilon_0, pi
from scipy.optimize import brentq
from scipy.special import logsumexp

KB = k / e
T = 1200.0
KT = KB * T
GAP = 2.9
NC = 1.7e19 * (T / 300) ** 1.5
NV = 2.5e19 * (T / 300) ** 1.5
SITES = 4.8e22
NET, TOTAL = 1e17, 5e16
ORIENT = 4
EV = {0: 7.6, -1: 8.9, -2: 11.3, -3: 14.0}
EP = {2: 4.3, 1: 5.4, 0: 6.8, -1: 9.2}
GV = {0: 3, -1: 4, -2: 3, -3: 2}
GP = {2: 1, 1: 2, 0: 3, -1: 2}


def log_weights(F, energies, spins, multiplicity):
    q = np.array(list(energies), float)
    en = np.array([energies[c] for c in energies])
    g = np.array([spins[c] for c in energies], float)
    return q, np.log(multiplicity * g) - (en + q * F) / KT


def summary(F, energies, spins, multiplicity):
    """Return log partition sum and mean charge."""
    q, lw = log_weights(F, energies, spins, multiplicity)
    lz = logsumexp(lw)
    return lz, float(np.sum(q * np.exp(lw - lz)))


def log_ratio(F, shift=0.0):
    return (summary(F, EP, GP, ORIENT)[0] - shift / KT
            - summary(F, EV, GV, 1)[0])


def pair_share(F, shift=0.0):
    return 1 / (1 + np.exp(-log_ratio(F, shift)))


def solve_fermi(net, total, convert=True, gap=GAP, nc=NC, shift=0.0):
    def charge(F):
        x = pair_share(F, shift) if convert else 0.0
        q = (x * summary(F, EP, GP, ORIENT)[1]
             + (1 - x) * summary(F, EV, GV, 1)[1])
        return (NV * np.exp(-F / KT) - nc * np.exp((F - gap) / KT)
                + net + total * q)
    return brentq(charge, -0.5, gap + 0.5, xtol=1e-14, rtol=1e-14)


# Enumerate both defects in a periodic zincblende cell (unit: a/4).
box = 8
fcc = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
crystal = {}
for cell in itertools.product(range(2), repeat=3):
    for b in fcc:
        site = tuple(4 * c + x for c, x in zip(cell, b))
        crystal[site] = "Si"
        crystal[tuple((x + 1) % box for x in site)] = "C"


def distance2(a, b):
    return sum(min(abs(x - y), box - abs(x - y)) ** 2
               for x, y in zip(a, b))


vacancies, pairs = set(), set()
silicon = [s for s in crystal if crystal[s] == "Si"]
carbon = [s for s in crystal if crystal[s] == "C"]
for s in silicon:
    vac = dict(crystal)
    del vac[s]
    vacancies.add(frozenset(vac.items()))
    for c in carbon:
        if distance2(s, c) == 3:
            pair = dict(crystal)
            pair[s] = "C"
            del pair[c]
            pairs.add(frozenset(pair.items()))
            assert Counter(pair.values()) == Counter(vac.values())
orientation_count = len(pairs) / len(vacancies)
assert len(vacancies) == len(silicon)
assert orientation_count == ORIENT

# Transition levels from kinks of the lowest formation-energy lines.
grid = np.linspace(0, GAP, 29001)


def kinks(energies):
    charges = list(energies)
    lines = np.array([energies[q] + q * grid for q in charges])
    lowest = np.array(charges)[np.argmin(lines, axis=0)]
    places = np.where(np.diff(lowest) != 0)[0]
    return {(int(lowest[i]), int(lowest[i + 1])):
            float((grid[i] + grid[i + 1]) / 2) for i in places}


levels_v, levels_p = kinks(EV), kinks(EP)
for levels, energies in ((levels_v, EV), (levels_p, EP)):
    assert len(levels) == len(energies) - 1
    for (upper, lower), value in levels.items():
        assert abs(value - energies[lower] + energies[upper]) < 2e-4


def populations(F, total=1.0):
    qv, lv = log_weights(F, EV, GV, 1)
    qp, lp = log_weights(F, EP, GP, ORIENT)
    lz = logsumexp(np.concatenate((lv, lp)))
    out = {("V", int(q)): total * np.exp(w - lz)
           for q, w in zip(qv, lv)}
    out.update({("P", int(q)): total * np.exp(w - lz)
                for q, w in zip(qp, lp)})
    return out


# Equal-charge constants do not depend on the Fermi level.
constants = {}
for q in (0, -1):
    samples = []
    for F in (0.6, 1.7, 2.6):
        pop = populations(F)
        samples.append(pop[("P", q)] / pop[("V", q)])
    assert np.ptp(samples) / samples[0] < 1e-10
    constants[q] = samples[0]
level_gap = levels_p[(0, -1)] - levels_v[(0, -1)]
spin_part = np.log(GP[0] * GV[-1] / (GV[0] * GP[-1]))
assert abs(np.log(constants[0] / constants[-1])
           - level_gap / KT - spin_part) < 3e-3

# Slope of ln R, and slope of the mean charge of the full mixture.


def mixture_moments(F):
    pop = populations(F)
    mean = sum(key[1] * c for key, c in pop.items())
    var = sum((key[1] - mean) ** 2 * c for key, c in pop.items())
    return mean, var


for F in np.linspace(0.1, 2.8, 28):
    h = 1e-5
    slope = (log_ratio(F + h) - log_ratio(F - h)) / (2 * h)
    dq = summary(F, EP, GP, ORIENT)[1] - summary(F, EV, GV, 1)[1]
    assert dq > 0
    assert abs(slope + dq / KT) < 1e-5
    qslope = (mixture_moments(F + h)[0]
              - mixture_moments(F - h)[0]) / (2 * h)
    assert abs(qslope + mixture_moments(F)[1] / KT) < 1e-5

# Ordered random spectra give a falling ratio; a gap in charges need not.
rng = np.random.default_rng(7)
charges = np.arange(-3, 4)
x_grid = np.linspace(-30, 30, 1201)
for _ in range(100):
    wv = rng.normal(0, 8, len(charges))
    wp = wv + np.cumsum(rng.uniform(0.1, 5, len(charges)))
    wp -= rng.uniform(0, 15)
    field = charges[:, None] * x_grid
    curve = (logsumexp(wp[:, None] - field, axis=0)
             - logsumexp(wv[:, None] - field, axis=0))
    assert np.max(np.diff(curve)) < 1e-10
test_ratio = [summary(F, {1: 6.0, -1: 9.0}, {1: 1, -1: 1}, 1)[0]
              - summary(F, {0: 7.0}, {0: 1}, 1)[0] for F in grid]
counter_crossings = int(np.sum(np.diff(np.sign(test_ratio)) != 0))
assert counter_crossings == 2

# Energy crossing and equal-population crossing.


def envelope_difference(F):
    return (min(EP[q] + q * F for q in EP)
            - min(EV[q] + q * F for q in EV))


energy_cross = brentq(envelope_difference, 0, GAP)
a = min(EP, key=lambda q: EP[q] + q * energy_cross)
b = min(EV, key=lambda q: EV[q] + q * energy_cross)
formula_energy = (EV[b] - EP[a]) / (a - b)
formula_population = (formula_energy
                      + KT * np.log(ORIENT * GP[a] / GV[b]) / (a - b))
population_cross = brentq(log_ratio, 0, GAP)
assert abs(energy_cross - formula_energy) < 1e-10
assert abs(population_cross - formula_population) < 0.005
signs = np.sign([log_ratio(F) for F in grid])
assert np.sum(np.diff(signs) != 0) == 1

# Closed sample before and after structural conversion.
before = solve_fermi(NET, TOTAL, convert=False)
after = solve_fermi(NET, TOTAL)
n_before = NC * np.exp((before - GAP) / KT)
n_after = NC * np.exp((after - GAP) / KT)
share = pair_share(after)
final = populations(after, TOTAL)

# Free-energy test along a complete set of neutral reactions.
mp.mp.dps = 60
state = {key: mp.mpf(float(c)) for key, c in final.items()}
state["n"] = mp.mpf(float(n_after))
state["p"] = mp.mpf(float(NV * np.exp(-after / KT)))
total_charge = (sum(key[1] * c for key, c in final.items())
                + float(state["p"] - state["n"]) + NET)
assert abs(total_charge / NET) < 1e-9


def free_energy(amounts):
    result = mp.mpf(0)
    for key, c in amounts.items():
        if key == "n":
            energy, states = GAP, NC
        elif key == "p":
            energy, states = 0.0, NV
        elif key[0] == "V":
            energy, states = EV[key[1]], SITES * GV[key[1]]
        else:
            energy = EP[key[1]]
            states = SITES * orientation_count * GP[key[1]]
        result += c * (mp.mpf(energy)
                       + mp.mpf(KT) * (mp.log(c / mp.mpf(states)) - 1))
    return result


reactions = [{("V", 0): -1, ("P", 0): 1}, {"n": -1, "p": -1}]
for name, energies in (("V", EV), ("P", EP)):
    for q in energies:
        if q - 1 in energies:
            reactions.append({(name, q): -1, (name, q - 1): 1, "p": 1})
assert len(reactions) == len(state) - 2
base_energy = free_energy(state)
largest_force = 0.0
for reaction in reactions:
    step = mp.mpf("1e-4") * min(state[key] for key in reaction)
    values = []
    for sign in (1, -1):
        moved = dict(state)
        for key, amount in reaction.items():
            moved[key] += sign * amount * step
        values.append(free_energy(moved))
    force = abs(float((values[0] - values[1]) / (2 * step)))
    largest_force = max(largest_force, force)
    assert min(values) > base_energy
assert largest_force < 1e-8

# Conversion raises the Fermi level and limits itself.
for net in (-1e17, 1e16, 1e17, 1e18):
    for total in (1e15, 1e16, 5e16, 2e17):
        f0 = solve_fermi(net, total, convert=False)
        f1 = solve_fermi(net, total)
        assert f1 > f0 and log_ratio(f1) < log_ratio(f0)

# Sizes of neglected effects, with stated rough parameters.


def changed_share(net=NET, gap=GAP, nc=NC, shift=0.0):
    F = solve_fermi(net, TOTAL, gap=gap, nc=nc, shift=shift)
    return pair_share(F, shift)


low_pair = changed_share(shift=-0.1)
high_pair = changed_share(shift=0.1)
entropy_share = changed_share(shift=-KT)
cold_gap_share = changed_share(gap=3.2)
dos_share = changed_share(nc=1.5 * NC)
acceptor_share = changed_share(net=NET - 1e16)
split_factor = (3 + np.exp(0.1 / KT)) / 4
split_share = changed_share(shift=-KT * np.log(split_factor))
filling = n_after / NC
eta = brentq(lambda x: float(mp.re(-mp.polylog(1.5, -mp.exp(x))))
             - filling, -15, -1)
degeneracy_shift = KT * (eta - np.log(filling))
neutral_weight = 2 * filling * np.exp(0.1 / KT)
neutral_donors = neutral_weight / (1 + neutral_weight)
eps = 10 * epsilon_0
ionic = n_after + NET + sum(key[1] ** 2 * c for key, c in final.items())
debye = np.sqrt(eps * KT / (e * ionic * 1e6))
screening = e / (8 * pi * eps * debye)
binding = e / (4 * pi * eps * 0.19e-9)
pair_weight = 4 * NET / SITES * np.exp(binding / KT)
donor_pairing = pair_weight / (1 + pair_weight)
attempt, anneal = 1e13, 3600.0
time_low = np.exp(3.0 / KT) / attempt
time_high = np.exp(3.5 / KT) / attempt
time_room = np.exp(3.0 / (KB * 300)) / attempt
hops = attempt * np.exp(-3.4 / KT) * anneal
travel = 0.31 * np.sqrt(hops)
spacing = TOTAL ** (-1 / 3) * 1e7
assert time_high < anneal and travel < spacing

print(f"Temperature {T:.0f} K; kT {KT:.4f} eV; hot gap {GAP:.1f} eV")
print(f"Band densities Nc, Nv: {NC:.3e}, {NV:.3e} cm^-3")
print(f"Net donors {NET:.1e}; vacancies {TOTAL:.1e} cm^-3")
print(f"Silicon sites: {SITES:.1e} cm^-3")
print("V formation energies at F=0 (eV), by charge:", EV)
print("P formation energies at F=0 (eV), by charge:", EP)
print("V spin degeneracies, by charge:", GV)
print("P spin degeneracies, by charge:", GP)
print(f"Pair orientations per Si site: {orientation_count:.0f}")
for name, levels in (("V", levels_v), ("P", levels_p)):
    text = ", ".join(f"({u:+d}/{v:+d}) {x:.2f}"
                     for (u, v), x in levels.items())
    print(f"{name} transition levels (eV): {text}")
print(f"Equal-charge K_0 {constants[0]:.4g}; K_-1 {constants[-1]:.4g}")
print(f"Charges at energy crossing: P {a:+d}, V {b:+d}")
print(f"Energy crossing: {energy_cross:.3f} eV")
print(f"Population crossing, two-state formula: {formula_population:.4f} eV")
print(f"Population crossing, all charges: {population_cross:.4f} eV")
print(f"Crossings in missing-charge counterexample: {counter_crossings}")
print(f"Before conversion: F {before:.4f} eV; n {n_before:.3e} cm^-3")
print(f"R at the initial F: {np.exp(log_ratio(before)):.3f}")
print(f"Pair share if F stayed fixed: {100*pair_share(before):.1f} %")
print(f"After conversion: F {after:.4f} eV; n {n_after:.3e} cm^-3")
print(f"Final R {np.exp(log_ratio(after)):.3f}; pair share {100*share:.1f} %")
print(f"Final P concentration: {share*TOTAL:.3e} cm^-3")
print(f"Electrons released: {n_after-n_before:.3e} cm^-3")
print(f"Final mean charge of V: {summary(after, EV, GV, 1)[1]:.3f} e")
print(f"Final mean charge of P: {summary(after, EP, GP, ORIENT)[1]:.3f} e")
print(f"Largest residual reaction free energy: {largest_force:.1e} eV")
for net in (-1e17, 1e16, 1e17, 1e18):
    F = solve_fermi(net, TOTAL)
    print(f"Net doping {net:+.0e} cm^-3: F {F:.3f} eV, "
          f"pair share {100*pair_share(F):.2f} %")
print(f"Share, P energy -0.1/+0.1 eV: {100*low_pair:.1f}/"
      f"{100*high_pair:.1f} %")
print(f"Share, extra P entropy of 1 kB: {100*entropy_share:.1f} %")
print(f"Share, cold gap 3.2 eV: {100*cold_gap_share:.1f} %")
print(f"Share, Nc times 1.5: {100*dos_share:.1f} %")
print(f"Share, extra acceptors 1e16 cm^-3: {100*acceptor_share:.1f} %")
print(f"Share, one orientation lower by 0.1 eV: {100*split_share:.1f} %")
print(f"Fermi shift from carrier degeneracy: {1000*degeneracy_shift:.3f} meV")
print(f"Neutral donors, 0.1 eV depth: {100*neutral_donors:.2f} %")
print(f"Screening energy, permittivity 10: {1000*screening:.2f} meV")
print(f"Donor-V point-charge binding at 0.19 nm: {binding:.3f} eV")
print(f"V- with a neighbouring donor: {100*donor_pairing:.2f} %")
print(f"Conversion time, barrier 3.0 eV: {time_low:.2g} s")
print(f"Conversion time, barrier 3.5 eV: {time_high:.2g} s")
print(f"Conversion time at 300 K, barrier 3.0 eV: {time_room:.1e} s")
print(f"V travel in {anneal:.0f} s, barrier 3.4 eV: {travel:.1f} nm")
print(f"Mean vacancy spacing: {spacing:.1f} nm")
print("Attempt rate for all barriers:", f"{attempt:.0e} s^-1")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature 1200 K; kT 0.1034 eV; hot gap 2.9 eV
Band densities Nc, Nv: 1.360e+20, 2.000e+20 cm^-3
Net donors 1.0e+17; vacancies 5.0e+16 cm^-3
Silicon sites: 4.8e+22 cm^-3
V formation energies at F=0 (eV), by charge: {0: 7.6, -1: 8.9, -2: 11.3, -3: 14.0}
P formation energies at F=0 (eV), by charge: {2: 4.3, 1: 5.4, 0: 6.8, -1: 9.2}
V spin degeneracies, by charge: {0: 3, -1: 4, -2: 3, -3: 2}
P spin degeneracies, by charge: {2: 1, 1: 2, 0: 3, -1: 2}
Pair orientations per Si site: 4
V transition levels (eV): (+0/-1) 1.30, (-1/-2) 2.40, (-2/-3) 2.70
P transition levels (eV): (+2/+1) 1.10, (+1/+0) 1.40, (+0/-1) 2.40
Equal-charge K_0 9160; K_-1 0.1099
Charges at energy crossing: P +0, V -1
Energy crossing: 2.100 eV
Population crossing, two-state formula: 2.2136 eV
Population crossing, all charges: 2.2123 eV
Crossings in missing-charge counterexample: 2
Before conversion: F 2.0788 eV; n 4.839e+16 cm^-3
R at the initial F: 3.670
Pair share if F stayed fixed: 78.6 %
After conversion: F 2.1330 eV; n 8.174e+16 cm^-3
Final R 2.167; pair share 68.4 %
Final P concentration: 3.421e+16 cm^-3
Electrons released: 3.335e+16 cm^-3
Final mean charge of V: -1.054 e
Final mean charge of P: -0.047 e
Largest residual reaction free energy: 1.7e-10 eV
Net doping -1e+17 cm^-3: F 0.963 eV, pair share 100.00 %
Net doping +1e+16 cm^-3: F 1.892 eV, pair share 95.76 %
Net doping +1e+17 cm^-3: F 2.133 eV, pair share 68.42 %
Net doping +1e+18 cm^-3: F 2.385 eV, pair share 15.22 %
Share, P energy -0.1/+0.1 eV: 83.9/48.4 %
Share, extra P entropy of 1 kB: 84.3 %
Share, cold gap 3.2 eV: 18.3 %
Share, Nc times 1.5: 75.6 %
Share, extra acceptors 1e16 cm^-3: 70.8 %
Share, one orientation lower by 0.1 eV: 74.6 %
Fermi shift from carrier degeneracy: 0.022 meV
Neutral donors, 0.1 eV depth: 0.32 %
Screening energy, permittivity 10: 4.28 meV
Donor-V point-charge binding at 0.19 nm: 0.758 eV
V- with a neighbouring donor: 1.25 %
Conversion time, barrier 3.0 eV: 0.4 s
Conversion time, barrier 3.5 eV: 50 s
Conversion time at 300 K, barrier 3.0 eV: 2.5e+37 s
V travel in 3600 s, barrier 3.4 eV: 4.3 nm
Mean vacancy spacing: 27.1 nm
Attempt rate for all barriers: 1e+13 s^-1
ALL CHECKS PASSED
```
